# Lateral thermal healing length of a silicon film on oxide: a numerical check

```python
# Result under test: a heated film on an insulating layer cools sideways as
# exp(-|x|/L), with the fin estimate L0 = sqrt(k_s*t_s*t_ox/k_ox).
# k_s, t_s: conductivity and thickness of the silicon film
# k_ox, t_ox: the same for the oxide, whose lower face is isothermal
# Lengths are in nm and conductivities in W/(m K). In these units a thermal
# resistance length/conductivity comes out directly in m^2 K/GW.
# The top surface is adiabatic. Phonon data are rough single-path values.
import numpy as np
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

k_s, t_s, k_ox, t_ox = 25.0, 20.0, 1.4, 100.0
power = 100.0                 # heater power per length, W/m
k_bulk, path_bulk = 150.0, 300.0   # rough bulk silicon values near 300 K
r_face = 5.0                  # rough resistance per oxide face, m^2 K/GW
t_cover = 100.0               # optional oxide cover, nm
T_hot, path_exponent = 400.0, 1.3


def fin_length(ks, ts, kox, tox):
    return np.sqrt(ks * ts * tox / kox)


def matched_length(ks, ts, kox, tox):
    """Slowest lateral mode from matching temperature and flux."""
    def mismatch(q):
        return np.tan(q * ts) * np.tan(q * tox) - kox / ks
    q = brentq(mismatch, 1e-7, 0.9999 * np.pi / (2 * max(ts, tox)))
    return 1 / q


def grid_length(layers, face_resistances, dz=0.5):
    """Slowest lateral mode by diagonalization across the layers.

    layers: (conductivity, thickness) from the top down.
    face_resistances: resistance below each layer.
    """
    k = np.concatenate([np.full(round(t / dz), kk) for kk, t in layers])
    extra = np.zeros(len(k))
    ends = np.cumsum([round(t / dz) for _, t in layers]) - 1
    extra[ends] = face_resistances
    link = 1 / (dz / (2 * k[:-1]) + dz / (2 * k[1:]) + extra[:-1])
    bottom = 1 / (dz / (2 * k[-1]) + extra[-1])
    diagonal = np.zeros(len(k))
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[-1] += bottom
    mass = k * dz
    value = eigh_tridiagonal(diagonal / mass,
                             -link / np.sqrt(mass[:-1] * mass[1:]),
                             select='i', select_range=(0, 0),
                             eigvals_only=True)[0]
    return 1 / np.sqrt(value)


def solve_heater(step=4.0, width=2000.0):
    """Two-dimensional heat flow on one side of a symmetric line heater."""
    nx, ns, no = round(width / step), round(t_s / step), round(t_ox / step)
    nz = ns + no
    k = np.r_[np.full(ns, k_s), np.full(no, k_ox)]
    index = np.arange(nx * nz).reshape(nz, nx)
    vertical = 2 * k[:-1] * k[1:] / (k[:-1] + k[1:])
    a = np.concatenate([index[:, :-1].ravel(), index[:-1].ravel()])
    b = np.concatenate([index[:, 1:].ravel(), index[1:].ravel()])
    g = np.concatenate([np.repeat(k, nx - 1), np.repeat(vertical, nx)])
    sink = index[-1]
    g_sink = np.full(nx, 2 * k_ox)
    rows = np.concatenate([a, b, a, b, sink])
    cols = np.concatenate([a, b, b, a, sink])
    vals = np.concatenate([g, g, -g, -g, g_sink])
    matrix = coo_matrix((vals, (rows, cols)), shape=(nx * nz, nx * nz))
    source = np.zeros(nx * nz)
    source[index[:ns, 0]] = power / 2 / ns
    theta = spsolve(matrix.tocsc(), source).reshape(nz, nx)
    film = theta[:ns].mean(axis=0)
    # Extrapolate from the first cell centre to the heater plane.
    peak = film[0] + power / (2 * t_s) * (step / 2) / k_s
    x = (np.arange(nx) + 0.5) * step
    edge = np.arange(nx + 1) * step
    drained = np.r_[0, np.cumsum(2 * k_ox * theta[-1])]
    return x, film, peak, edge, drained


def film_ratio(path, thickness, q):
    """Film conductivity at wavenumber q divided by bulk conductivity."""
    node, weight = np.polynomial.legendre.leggauss(240)
    u, w = (node + 1) / 2, weight / 2
    mu = (u**2)[:, None]
    phi = (np.arange(96) + 0.5) * 2 * np.pi / 96
    nx = np.sqrt(1 - mu**2) * np.cos(phi)
    alpha = 1 / path + 1j * q * nx
    filled = 1 - mu / (alpha * thickness) * (
        1 - np.exp(-alpha * thickness / mu))
    angular = np.mean((nx**2 * filled / alpha).real, axis=1)
    return 3 / path * np.sum(2 * u * w * angular)


# Fin estimate and full two-layer decay length
L0 = fin_length(k_s, t_s, k_ox, t_ox)
L2 = matched_length(k_s, t_s, k_ox, t_ox)
L_expand = np.sqrt(L0**2 + (t_s**2 + t_ox**2) / 3)
bare = [(k_s, t_s), (k_ox, t_ox)]
L_grid = grid_length(bare, [0, 0])
assert abs(L_grid / L2 - 1) < 1e-3
assert abs(L_expand / L_grid - 1) < 5e-3
assert abs(L0 / L_grid - 1) < 0.07

# The fin law must become accurate when the film conducts very well.
k_high = 100 * k_s
L_limit_fin = fin_length(k_high, t_s, k_ox, t_ox)
L_limit_grid = grid_length([(k_high, t_s), (k_ox, t_ox)], [0, 0])
assert abs(L_limit_fin / L_limit_grid - 1) < 2e-3

# Heater: compare the fin results with the two-dimensional solution.
x, film, peak_2d, edge, drained = solve_heater()
window = (x > 400) & (x < 1000)
L_heater = -1 / np.polyfit(x[window], np.log(film[window]), 1)[0]
peak_fin = power * L0 / (2 * k_s * t_s)
near_fin = 1 - np.exp(-1)
near_2d = np.interp(L0, edge, drained) / drained[-1]
assert abs(drained[-1] / (power / 2) - 1) < 1e-8
assert abs(L_heater / L2 - 1) < 0.01
assert abs(peak_fin / peak_2d - 1) < 0.12
assert abs(near_fin - near_2d) < 0.06

# Interface resistance and an oxide cover
R_film, R_ox = t_s / k_s, t_ox / k_ox
L_faces = grid_length(bare, [r_face, r_face])
faces_fin = np.sqrt(1 + 2 * r_face / R_ox)
assert abs(L_faces / L_grid - faces_fin) < 0.02
L_cover = grid_length([(k_ox, t_cover)] + bare, [0, 0, 0])
cover_fin = np.sqrt(1 + k_ox * t_cover / (k_s * t_s))
assert abs(L_cover / L_grid - cover_fin) < 0.03
R_sub = L0 / k_bulk
substrate_change = np.sqrt(1 + R_sub / R_ox) - 1

# Phonon paths: angular quadrature against randomly drawn paths
q0 = 1 / L0
ratio_0 = film_ratio(path_bulk, t_s, 0.0)
ratio_q = film_ratio(path_bulk, t_s, q0)
rng = np.random.default_rng(7)
count = 2_000_000
mu = 1 - rng.random(count)
nx = np.sqrt(1 - mu**2) * np.cos(2 * np.pi * rng.random(count))
path = np.minimum(rng.exponential(path_bulk, count),
                  t_s * rng.random(count) / mu)
random_0 = 3 * np.mean(nx**2 * path) / path_bulk
random_q = 3 * np.mean(nx * np.sin(q0 * nx * path)) / (q0 * path_bulk)
# Sampling error is a few parts per thousand, hence the 2 percent margin.
assert abs(random_0 / ratio_0 - 1) < 0.02
assert abs(random_q / ratio_q - 1) < 0.02
k_estimate = k_bulk * ratio_0
assert 15 < k_estimate < 35
nonlocal_ratio = ratio_q / ratio_0
assert 0.64 < nonlocal_ratio < 1

# Warmer operation: bulk conductivity scales with the bulk path.
path_hot = path_bulk * (300 / T_hot)**path_exponent
k_hot_ratio = (path_hot / path_bulk
               * film_ratio(path_hot, t_s, 0.0) / ratio_0)
assert path_hot / path_bulk < k_hot_ratio < 1


def show(label, value, unit, digits=1):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Film conductivity", k_s, "W/(m K)")
show("Film thickness", t_s, "nm")
show("Oxide conductivity", k_ox, "W/(m K)")
show("Oxide thickness", t_ox, "nm")
show("Fin healing length L0", L0, "nm")
show("Fin healing length L0", L0 / 1000, "um", 3)
show("L0 squared", L0**2, "nm^2", 0)
show("Correction (t_s^2+t_ox^2)/3", (t_s**2 + t_ox**2) / 3, "nm^2", 0)
show("Length from expansion", L_expand, "nm")
show("Length from matching condition", L2, "nm")
show("Length from layer diagonalization", L_grid, "nm")
show("Full two-layer length relative to L0", 100 * (L2 / L0 - 1), "%")
show("Test film of high conductivity", k_high, "W/(m K)", 0)
show("Its fin length", L_limit_fin, "nm")
show("Its diagonalized length", L_limit_grid, "nm")
show("Film vertical resistance", R_film, "m^2 K/GW", 2)
show("Oxide vertical resistance", R_ox, "m^2 K/GW", 2)
show("Film/oxide resistance ratio", R_film / R_ox, "(no unit)", 4)
show("Heater power per length", power / 1000, "mW/um", 2)
show("Peak rise, fin", peak_fin, "K", 2)
show("Peak film-average rise, 2D", peak_2d, "K", 2)
show("Decay length fitted to 2D heater", L_heater, "nm")
show("Heat drained within L0, fin", 100 * near_fin, "%")
show("Heat drained within L0, 2D", 100 * near_2d, "%")
show("Rough resistance per oxide face", r_face, "m^2 K/GW")
show("Length with both face resistances", L_faces, "nm")
show("Change from face resistances", 100 * (L_faces / L_grid - 1), "%")
show("Oxide cover thickness", t_cover, "nm")
show("Length with oxide cover", L_cover, "nm")
show("Change from oxide cover", 100 * (L_cover / L_grid - 1), "%")
show("Substrate resistance to a single ripple", R_sub, "m^2 K/GW", 2)
show("Fin length change from single-ripple resistance, without long-range substrate warming", 100 * substrate_change, "%")
show("Rough bulk Si conductivity", k_bulk, "W/(m K)", 0)
show("Rough bulk phonon path", path_bulk, "nm", 0)
show("Film/bulk conductivity, quadrature", ratio_0, "(no unit)", 4)
show("Film/bulk conductivity, random paths", random_0, "(no unit)", 4)
show("Estimated film conductivity", k_estimate, "W/(m K)")
show("Bulk phonon path / L0", path_bulk / L0, "(no unit)", 2)
show("k(q)/k(0) at q=1/L0, quadrature", nonlocal_ratio, "(no unit)", 3)
show("k(q)/k(0) at q=1/L0, random paths", random_q / random_0,
     "(no unit)", 3)
show("Fin length reduction with k(q) taken at a single wavenumber, not the profile error",
     100 * (1 - np.sqrt(nonlocal_ratio)), "%")
show("Higher operating temperature", T_hot, "K", 0)
show("Exponent of bulk path fall with T", path_exponent, "(no unit)")
show("Bulk phonon path when hot", path_hot, "nm", 0)
show("Film conductivity hot/300 K", k_hot_ratio, "(no unit)", 3)
show("Fin length change when hot, oxide conductivity held fixed", 100 * (np.sqrt(k_hot_ratio) - 1), "%")
print("no test failed")
```

Printed output:

```
Film conductivity: 25.0 W/(m K)
Film thickness: 20.0 nm
Oxide conductivity: 1.4 W/(m K)
Oxide thickness: 100.0 nm
Fin healing length L0: 189.0 nm
Fin healing length L0: 0.189 um
L0 squared: 35714 nm^2
Correction (t_s^2+t_ox^2)/3: 3467 nm^2
Length from expansion: 197.9 nm
Length from matching condition: 198.1 nm
Length from layer diagonalization: 198.1 nm
Full two-layer length relative to L0: 4.8 %
Test film of high conductivity: 2500 W/(m K)
Its fin length: 1889.8 nm
Its diagonalized length: 1890.7 nm
Film vertical resistance: 0.80 m^2 K/GW
Oxide vertical resistance: 71.43 m^2 K/GW
Film/oxide resistance ratio: 0.0112 (no unit)
Heater power per length: 0.10 mW/um
Peak rise, fin: 18.90 K
Peak film-average rise, 2D: 18.27 K
Decay length fitted to 2D heater: 198.1 nm
Heat drained within L0, fin: 63.2 %
Heat drained within L0, 2D: 59.9 %
Rough resistance per oxide face: 5.0 m^2 K/GW
Length with both face resistances: 211.0 nm
Change from face resistances: 6.5 %
Oxide cover thickness: 100.0 nm
Length with oxide cover: 223.7 nm
Change from oxide cover: 12.9 %
Substrate resistance to a single ripple: 1.26 m^2 K/GW
Fin length change from single-ripple resistance, without long-range substrate warming: 0.9 %
Rough bulk Si conductivity: 150 W/(m K)
Rough bulk phonon path: 300 nm
Film/bulk conductivity, quadrature: 0.1587 (no unit)
Film/bulk conductivity, random paths: 0.1581 (no unit)
Estimated film conductivity: 23.8 W/(m K)
Bulk phonon path / L0: 1.59 (no unit)
k(q)/k(0) at q=1/L0, quadrature: 0.839 (no unit)
k(q)/k(0) at q=1/L0, random paths: 0.839 (no unit)
Fin length reduction with k(q) taken at a single wavenumber, not the profile error: 8.4 %
Higher operating temperature: 400 K
Exponent of bulk path fall with T: 1.3 (no unit)
Bulk phonon path when hot: 206 nm
Film conductivity hot/300 K: 0.888 (no unit)
Fin length change when hot, oxide conductivity held fixed: -5.8 %
no test failed
```
